\section*{Exact and self-consistent Born propagators for one electron and one phonon}

\section*{Problem}

An electron trap near a semiconductor channel is modelled by one site of energy $\varepsilon_0$ coupled to one Einstein phonon,
\begin{equation}
H=\varepsilon_0c^\dagger c+\hbar\omega\,b^\dagger b+M\,c^\dagger c\,(b+b^\dagger),\qquad g=\left(\frac{M}{\hbar\omega}\right)^2 .
\end{equation}
The zero-point energy is dropped and $M$ is real and positive. Before the electron arrives, the site is empty and the phonon is in its ground state. There are no leads and no Fermi sea. Let $z=E-\varepsilon_0+i0^+$, and let $G(z)$ be the retarded propagator of the added electron.

\begin{enumerate}
\item Write the exact $G(z)$ as a continued fraction.
\item Do the same in the self-consistent Born approximation (SCBA), in which the self-energy is one phonon line drawn over the full propagator.
\item Find the integer factors by which the two fractions differ, and say what they count.
\item Find the first spectral moment that reveals the difference.
\item For $\hbar\omega=36$ meV and $g=1$, compare the spectral lines and judge the model against a trap in GaAs.
\end{enumerate}

\section*{Hints}

\begin{enumerate}
\item With the electron present, use the phonon-number states $|n\rangle$. Each is coupled only to its neighbours.
\item At zero temperature an electron in an otherwise empty system can emit a phonon first, but has none to absorb.
\item Follow the number of open phonon lines along a diagram. Ask how many choices there are when one of them ends.
\item The $k$th moment is $\langle0|(H-\varepsilon_0)^k|0\rangle$. For $k=4$ it is the squared norm of a vector.
\end{enumerate}

\section*{Solution}

\subsection*{1. The exact fraction}

The definition is $G(t)=-(i/\hbar)\theta(t)\langle\{c(t),c^\dagger\}\rangle$. The term with $c$ acting first vanishes on the empty site. The initial state has zero energy, so the Fourier transform is
\begin{equation}
G(z)=\langle0|(z-H')^{-1}|0\rangle,\qquad H'=H-\varepsilon_0 .
\end{equation}
Let $\sum_nu_n|n\rangle=(z-H')^{-1}|0\rangle$, so that $G=u_0$. Since $\langle n-1|b|n\rangle=\sqrt n$, multiplication by $z-H'$ gives
\begin{align}
zu_0-Mu_1&=1,\\
(z-n\hbar\omega)u_n-M\sqrt n\,u_{n-1}-M\sqrt{n+1}\,u_{n+1}&=0\quad(n\ge1).
\end{align}
Write $u_n=M\sqrt n\,R_nu_{n-1}$. The last term of the second line becomes $-(n+1)M^2R_{n+1}u_n$, and therefore
\begin{equation}
R_n=\frac{1}{z-n\hbar\omega-(n+1)M^2R_{n+1}} .
\end{equation}
The first line gives $u_0(z-M^2R_1)=1$. Repeated substitution yields
\begin{equation}
G(z)=\cfrac{1}{z-\cfrac{1\,M^2}{z-\hbar\omega-\cfrac{2\,M^2}{z-2\hbar\omega-\cfrac{3\,M^2}{z-3\hbar\omega-\cdots}}}} .
\label{exact}
\end{equation}

The poles follow from a shift of the oscillator. With $B=b+\sqrt g$,
\begin{equation}
\hbar\omega b^\dagger b+M(b+b^\dagger)=\hbar\omega B^\dagger B-g\hbar\omega ,
\end{equation}
because the cross terms carry $\hbar\omega\sqrt g=M$. The levels are $(n-g)\hbar\omega$. Since $b|0\rangle=0$, we have $B|0\rangle=\sqrt g\,|0\rangle$, so the initial phonon state is a coherent state of $B$ with Poisson weights:
\begin{equation}
G(z)=\sum_{n=0}^{\infty}\frac{e^{-g}g^n}{n!}\,\frac{1}{z+g\hbar\omega-n\hbar\omega}.
\label{lehmann}
\end{equation}

\subsection*{2. The SCBA fraction}

The Hartree (tadpole) term is proportional to the electron density, which is zero here. In the remaining term the phonon correlation function is $\langle[b(t)+b^\dagger(t)][b+b^\dagger]\rangle=e^{-i\omega t}$, since only emission followed by absorption survives in the vacuum. With $G^<=0$, the retarded self-energy is
\begin{equation}
\Sigma(t)=M^2e^{-i\omega t}G(t)\quad\Longrightarrow\quad\Sigma(z)=M^2G(z-\hbar\omega).
\end{equation}
Dyson's equation $G=1/(z-\Sigma)$, applied again at $z-\hbar\omega$, $z-2\hbar\omega$ and so on, gives
\begin{equation}
G_{\rm S}(z)=\cfrac{1}{z-\cfrac{M^2}{z-\hbar\omega-\cfrac{M^2}{z-2\hbar\omega-\cfrac{M^2}{z-3\hbar\omega-\cdots}}}} .
\label{scba}
\end{equation}
By the elimination of part 1, this is the propagator of a chain with the same site energies $n\hbar\omega$ but constant hopping $M$ in place of $M\sqrt n$. This chain has a Hermitian Hamiltonian, so the SCBA spectrum is positive and normalized. These two properties therefore do not show that the approximation is accurate.

Its poles can be found from Bessel functions. Put $\nu=-z/\hbar\omega$ and $x=2\sqrt g$, and try $G_{\rm S}=-J_\nu(x)/[MJ_{\nu-1}(x)]$. Dividing $J_{\nu-1}+J_{\nu+1}=(2\nu/x)J_\nu$ by $J_\nu$ and multiplying by $-M$ gives
\begin{equation}
\frac{1}{G_{\rm S}(z)}=-\frac{2M\nu}{x}+M\frac{J_{\nu+1}}{J_\nu}=z-M^2G_{\rm S}(z-\hbar\omega).
\end{equation}
Here $2M/x=\hbar\omega$, and lowering $z$ by $\hbar\omega$ raises $\nu$ by one. The solution must also obey $G_{\rm S}(z-n\hbar\omega)\to-1/(n\hbar\omega)$ at large $n$. The ratio of $J$ functions does so, because $J_{\nu+n}/J_{\nu+n-1}\to x/(2n)$; an admixture of the second Bessel solution would make the ratio grow. The SCBA levels are thus the zeros of $J_{\nu-1}(2\sqrt g)$ as a function of $\nu$.

\subsection*{3. What the integers count}

The numerators of (\ref{exact}) are $1,2,3,\ldots$ times $M^2$, and those of (\ref{scba}) are all $M^2$. SCBA lacks the factor $n$ at level $n$. The first level is correct, and the first loss is the 2.

Expand $G$ in powers of $M$. In a diagram with $2n$ vertices, each phonon line joins two vertices. Between vertices the electron propagates with $1/(z-m\hbar\omega)$, where $m$ is the number of open lines. On one site nothing else distinguishes the diagrams: there is no momentum to label the lines. When a line ends while $m$ are open, any of the $m$ may be the one, which gives the factor $m$. In the operator language the same factor is $\sqrt m\,\sqrt m$, from the step up to level $m$ and the matching step down.

In SCBA each line encloses complete self-energy insertions, so lines never cross. The line that ends must be the one opened last, and there is one choice instead of $m$.

The fourth-order self-energy shows this explicitly. The nested and the crossed diagram both pass through one, two and one open lines, so each equals
\begin{equation}
\frac{M^4}{(z-\hbar\omega)^2(z-2\hbar\omega)} .
\end{equation}
Expanding the self-energy in (\ref{exact}) gives their sum:
\begin{equation}
\frac{M^2}{z-\hbar\omega-\frac{2M^2}{z-2\hbar\omega}}=\frac{M^2}{z-\hbar\omega}+\frac{2M^4}{(z-\hbar\omega)^2(z-2\hbar\omega)}+O(M^6).
\end{equation}

For $G$ at order $M^{2n}$, the first vertex has $2n-1$ possible partners, the next free one $2n-3$, and so on. This makes $(2n-1)!!=1,3,15,105$ diagrams for $n=1$ to 4, of which 1, 2, 5 and 14 are non-crossing.

The limit $\omega\to0$ at fixed $M$ turns these counts into line shapes, since every diagram becomes $M^{2n}/z^{2n+1}$. The exact moments $(2n-1)!!\,M^{2n}$ are those of a Gaussian of variance $M^2$. SCBA reduces to $M^2G_{\rm S}^2-zG_{\rm S}+1=0$, whose spectrum is a semicircle ending sharply at $\pm2M$. The missing diagrams carry the tails.

In an extended channel, crossed and nested diagrams generally contain different intermediate momenta and are no longer equal. Inserting the integers by hand is then an approximation and no longer gives the exact result.

\subsection*{4. The first wrong moment}

From $H'|0\rangle=M|1\rangle$ the moments of order 0 to 3 are $1$, $0$, $M^2$ and $M^2\langle1|H'|1\rangle=M^2\hbar\omega$. They involve only the first hop, which the two chains share. One more application gives
\begin{equation}
H'^2|0\rangle=M^2|0\rangle+M\hbar\omega|1\rangle+\sqrt2\,M^2|2\rangle .
\end{equation}
Its squared norm is the fourth moment. In SCBA the $\sqrt2$ is replaced by 1:
\begin{equation}
\mu_4=M^2(\hbar\omega)^2+3M^4,\qquad \mu_4^{\rm S}=M^2(\hbar\omega)^2+2M^4 .
\end{equation}

\subsection*{5. Numbers for a trap}

For $g=1$ the coupling is $M=36$ meV. The moments are $\mu_4=4\,(36\ {\rm meV})^4=6.72\times10^6$ meV$^4$ and $\mu_4^{\rm S}=3\,(36\ {\rm meV})^4=5.04\times10^6$ meV$^4$. The lowest lines, measured from $\varepsilon_0$, are

\begin{center}
\begin{tabular}{c|cc|cc}
 & \multicolumn{2}{c|}{exact} & \multicolumn{2}{c}{SCBA}\\
line & meV & weight & meV & weight\\ \hline
0 & $-36.0$ & 0.368 & $-26.9$ & 0.604\\
1 & $0.0$ & 0.368 & $28.4$ & 0.293\\
2 & $36.0$ & 0.184 & $70.6$ & 0.089\\
3 & $72.0$ & 0.061 & $107.9$ & 0.013
\end{tabular}
\end{center}

SCBA puts the ground level 9.1 meV ($1.46\times10^{-21}$ J) too high, an error of 25\% of the exact shift. Its zero-phonon weight is too large by 64\% of the exact value. The exact lines are 36 meV apart; the SCBA spacings are 55.3, 42.2 and 37.3 meV. An SCBA spectrum would thus suggest a wrong phonon energy if it were read from the first spacing.

Both spectra nevertheless have zero mean. The four SCBA lines contribute $-16.22+8.31+6.29+1.46=-0.16$ meV, and the remaining weight of about 0.001, lying at higher energy, supplies the balance.

\paragraph{The real case.} The phonon energy is a rough value for the longitudinal optical phonon of GaAs. The coupling $g=1$ is illustrative and not derived for a particular defect. Polar coupling to this phonon alone, estimated for a state of the depth and mass used below, gives about 0.1 to 0.6, depending on the shape of the state; deep centres with strong lattice relaxation can have larger values. Take the zero-phonon level to lie 300 meV below the band edge.
\begin{itemize}
\item \emph{Temperature.} The assumption $T=0$ holds well at 77 K, where the mean phonon number is 0.004. At 300 K it is 0.33, and the zero-phonon weight of the same model falls from 0.368 to 0.283.
\item \emph{Phonon spread.} Dividing $M^2$ equally between modes at 33 and 39 meV moves the ground level by $-0.25$ meV, which is small because a symmetric spread cancels in first order. The optical branch of GaAs spreads only downwards, to about 30 meV at the zone boundary; at the same $M^2$, modes at 33 and 36 meV give $-1.6$ meV and modes at 30 and 36 meV give $-3.6$ meV.
\item \emph{Escape.} For a barrier of 300 meV and mass $0.067\,m_e$, the decay constant is $\kappa=0.726$ nm$^{-1}$. A contact 5 nm away gives the zero-phonon level a width of roughly $300\,e^{-2\times0.726\times5}=0.21$ meV, with the depth taken as attempt energy; the nonparabolicity of the band would about double it, while a point-like trap facing a planar contact has about half this width, and the phonon overlaps at $g=1$ lower it further, to below 0.1 meV. The sidebands see a lower barrier and are broader. In a field of 0.1 MV/cm the tunnelling exponent to the band is 29, so field ionization adds a negligible line width. It can still matter for charge retention. With the depth as attempt energy a cold trap empties in about 10 ms, but this prefactor is too large for a short-range trap in three dimensions. A point-like neutral trap in a field $F$ has a prefactor of about $eF/2\kappa=7$ meV, which gives 0.4 s, and a well of radius 1 nm gives 0.2 s. The time is thus uncertain by more than an order of magnitude. A nonparabolic band with a gap of 1.5 eV shortens it about sixfold, and the phonon overlaps at $g=1$ lengthen it about threefold. Phonon absorption roughly halves it at 77 K and shortens it by several orders of magnitude at 300 K.
\item \emph{Band edge.} Lines more than 300 meV above the zero-phonon line could decay into the band. They hold a weight of $1\times10^{-6}$.
\item \emph{Occupation.} At a separation of 1 nm and relative permittivity 13, two electrons repel by about 111 meV; for a state with the decay constant above, the value lies between about 50 and 220 meV depending on its shape. Two electrons of opposite spin that share the phonon also attract by $2g\hbar\omega=72$ meV, whose polar part is already contained in the static permittivity. A trap that the channel keeps partly filled lies outside this one-electron calculation.
\end{itemize}
At $g=1$ the SCBA error of the ground level exceeds the estimated effects of phonon spread and escape on that level. At weak coupling it need not: at $g=0.1$ it is only 0.16 meV. At room temperature the neglected phonon population must be included before the line weights are used. Coupling to acoustic phonons is left out altogether.

\section*{Variation 1: weak coupling}

\emph{How does the SCBA error begin at small $g$, for the ground level and for the sidebands?}

Let $y=z/\hbar\omega$. A pole of (\ref{scba}) obeys $y=g/[y-1-g/(y-2-\cdots)]$. Near $y=-g$ the inner fraction is $-g/2$ to first order, so
\begin{equation}
y=\frac{g}{-g-1+g/2}+O(g^3)=-\frac{g}{1+g/2}+O(g^3)=-g+\frac{g^2}{2}+O(g^3).
\end{equation}
With the missing 2 restored, the inner fraction is $-g$, the denominator is $-1$ to this order, and $y=-g$ has no $g^2$ correction, in agreement with (\ref{lehmann}). The predicted error $g^2\hbar\omega/2$ is 0.18 meV at $g=0.1$, against 0.16 meV from the full fraction. At $g=1$ it would be 18 meV against 9.1 meV, so the expansion no longer serves.

For sideband $n\ge1$, second-order perturbation theory adds a push up from level $n-1$ and a push down from level $n+1$:
\begin{equation}
\frac{\delta E_n}{\hbar\omega}=ng-(n+1)g=-g\quad\text{(exact)},\qquad g-g=0\quad\text{(SCBA)}.
\end{equation}
The missing integers remove the polaron shift of the sidebands at this order while the ground level keeps it. The first spacing becomes $(1+g)\hbar\omega$. At $g=1$, outside this regime, the trend is still visible: SCBA lines 2 and 3 lie near the unshifted 72 and 108 meV.

\section*{Variation 2: strong coupling}

\emph{How does the SCBA ground level behave for $g\gg1$?}

The amplitudes on the SCBA chain obey $ya_n=na_n+\sqrt g\,(a_{n-1}+a_{n+1})$ with $a_{-1}=0$. In the ground state they alternate in sign. Put $a_n=(-1)^nf(n)$ with $f$ smooth, so that $f(n-1)+f(n+1)\simeq2f+f''$:
\begin{equation}
(y+2\sqrt g)f=nf-\sqrt g\,f'',\qquad f(-1)=0 .
\end{equation}
With $n+1=g^{1/6}s$, both terms on the right scale as $g^{1/6}$:
\begin{equation}
(y+2\sqrt g+1)f=g^{1/6}\left(sf-\frac{d^2f}{ds^2}\right).
\end{equation}
The decaying solution is $f={\rm Ai}(s-a)$, for which the bracket equals $af$. The boundary condition ${\rm Ai}(-a)=0$ gives $a=2.338$ for the lowest level, hence
\begin{equation}
y\simeq-2\sqrt g-1+2.338\,g^{1/6}.
\end{equation}
The smooth form requires $g^{1/6}$ to be large, yet at $g=100$ the law already gives $-20-1+5.04=-15.96$, against $-16.01$ from the chain. The exact value is $-100$.

The cause of the gap is visible in the hopping. A smooth alternating state near level $n$ has energy of about $n-2\sqrt{gn}$ on the exact chain, with its minimum $-g$ at $n=g$. With constant hopping the estimate is $n-2\sqrt g$, which is lowest at small $n$. Without the growing integers, the phonon cloud of the ground state stays small: its mean phonon number grows only as $g^{1/6}$ at large $g$, against $g$ on the exact chain. The numerical output gives the levels for couplings between these two limits.

\section*{Values computed for the example and the checks}
\begin{verbatim}
phonon energy = 36.0 meV, g = 1.00, M = 36.0 meV
energies below are measured from the bare site level
exact lines 0-3 (meV): -36.000  0.000  36.000  72.000
SCBA  lines 0-3 (meV): -26.863  28.416  70.598  107.858
exact weights 0-3: 0.36788  0.36788  0.18394  0.06131
SCBA  weights 0-3: 0.60373  0.29256  0.08913  0.01349
exact spacings (meV): 36.000  36.000  36.000
SCBA  spacings (meV): 55.279  42.183  37.260
SCBA minus exact ground level = 9.137 meV
same error = 1.464e-21 J
fourth moment, exact = 6.7185e+06 meV^4
fourth moment, SCBA = 5.0388e+06 meV^4
order M^2: all diagrams 1, non-crossing 1
order M^4: all diagrams 3, non-crossing 2
order M^6: all diagrams 15, non-crossing 5
order M^8: all diagrams 105, non-crossing 14
g | exact, SCBA ground (meV) | g^2/2 error law (meV) | Z exact, SCBA
0.02 | -0.7200, -0.7130 | 0.0072 | 0.98020, 0.98067
0.10 | -3.6000, -3.4383 | 0.1800 | 0.90484, 0.91459
0.50 | -18.0000, -15.0368 | 4.5000 | 0.60653, 0.72228
1.00 | -36.0000, -26.8630 | 18.0000 | 0.36788, 0.60373
2.00 | -72.0000, -46.1672 | 72.0000 | 0.13534, 0.48352
4.00 | -144.0000, -76.5175 | 288.0000 | 0.01832, 0.37464
first Airy zero (minus sign removed) = 2.33811
g = 100, SCBA ground: -16.0051 quanta, Airy law -15.9627
T = 77 K: phonon number 0.00442, zero-phonon weight 0.36626
T = 300 K: phonon number 0.33057, zero-phonon weight 0.28311
two modes at 36 -/+ 3 meV: ground level moves by -0.252 meV
trap depth = 300 meV, mass = 0.067 m_e, kappa = 0.7263 1/nm
contact at 5 nm: tunnel width about 0.21 meV
field 0.1 MV/cm: barrier length 30.0 nm, WKB exponent 29.1
field-ionization width about 7.2e-11 meV
exact spectral weight above the band edge = 1.13e-06
repulsion at 1 nm, relative permittivity 13: 111 meV
\end{verbatim}
